# Interband tunnelling exponents: one parabolic band against two symmetric bands: test program

```python
"""
Result under test: for tunnelling across a gap Eg in a uniform field F,
    S_one = 4 sqrt(2m) Eg^(3/2) / (3 hbar e F)    one parabolic band
    S_two = pi sqrt(2m) Eg^(3/2) / (4 hbar e F)   symmetric two-band model
so S_two / S_one = 3 pi / 16.  The WKB factor is exp(-S), S = 2 int kappa dx.
m: band-edge mass; kappa: decay constant; t: energy above the local valence
edge divided by Eg.  SI units are used internally.
"""
import numpy as np
from scipy.constants import hbar, e, m_e, k as k_B
from scipy.integrate import quad, solve_ivp
from scipy.special import airy

# Rough typical inputs for a GaN-like tunnel junction
gap = 3.4 * e
mass = 0.2 * m_e
field = 8.0e8                  # V/m
heavy_mass = 1.5 * m_e
breakdown_field = 3.5e8        # V/m, long junction
gap_slope = -0.45e-3 * e       # J/K
doping_shrinkage = 0.15 * e


def formula_one(Eg, m, F):
    return 4 * np.sqrt(2 * m) * Eg**1.5 / (3 * hbar * e * F)


def formula_two(Eg, m, F):
    return np.pi * np.sqrt(2 * m) * Eg**1.5 / (4 * hbar * e * F)


def kappa_one(t, Eg, m):
    return np.sqrt(2 * m * Eg * (1 - t)) / hbar


def kappa_two(t, Eg, m):
    return np.sqrt(2 * m * Eg * t * (1 - t)) / hbar


def kappa_nearest(t, Eg, m):
    return np.sqrt(2 * m * Eg * min(t, 1 - t)) / hbar


def kappa_unequal(t, Eg, mc, mv):
    conduction = 2 * mc * Eg * (1 - t) / hbar**2
    valence = 2 * mv * Eg * t / hbar**2
    return np.sqrt(conduction * valence / (conduction + valence))


def action(kappa, Eg, F, profile=lambda t: 1.0):
    """2 int kappa dx, with dx = Eg dt / (e F profile)."""
    def integrand(t):
        return kappa(t) * 1e-9 / profile(t)
    total = sum(quad(integrand, a, b, limit=300)[0]
                for a, b in ((0.0, 0.5), (0.5, 1.0)))
    return 2 * total * 1e9 * Eg / (e * F)


# Quadrature against closed forms for several parameter sets
for Eg, m, F in ((gap, mass, field), (1.1 * e, 0.07 * m_e, 1.5e8),
                 (5.0 * e, 0.4 * m_e, 1.2e9)):
    q_one = action(lambda t: kappa_one(t, Eg, m), Eg, F)
    q_two = action(lambda t: kappa_two(t, Eg, m), Eg, F)
    assert abs(q_one / formula_one(Eg, m, F) - 1) < 1e-7
    assert abs(q_two / formula_two(Eg, m, F) - 1) < 1e-7
    assert abs(q_two / q_one - 3 * np.pi / 16) < 1e-7

S_one = action(lambda t: kappa_one(t, gap, mass), gap, field)
S_two = action(lambda t: kappa_two(t, gap, mass), gap, field)

# Two-band Hamiltonian: edge mass and decay constant by diagonalization
velocity = np.sqrt(gap / (2 * mass))


def hamiltonian(k):
    """Two-band matrix divided by the gap; k may be complex."""
    p = hbar * velocity * k / gap
    return np.array([[p, 0.5], [0.5, -p]])


k_small = np.sqrt(2 * mass * 1e-4 * gap) / hbar
kinetic = (np.linalg.eigvalsh(hamiltonian(k_small))[1] - 0.5) * gap
edge_mass = hbar**2 * k_small**2 / (2 * kinetic)
assert abs(edge_mass / mass - 1) < 1e-3   # nonparabolic term is about 1e-4
for t in (0.1, 0.3, 0.8):
    levels = np.linalg.eigvals(hamiltonian(1j * kappa_two(t, gap, mass)))
    assert np.max(np.abs(np.sort(levels.real)
                         - np.array([-abs(t - 0.5), abs(t - 0.5)]))) < 1e-9
    assert np.max(np.abs(levels.imag)) < 1e-9

# Exact linear barrier: flux-normalized density at the entry point.
# The first correction to the Airy asymptotics is about 0.012 here.
airy_length = (hbar**2 / (2 * mass * e * field))**(1 / 3)
entry = gap / (e * field * airy_length)
Ai, _, Bi, _ = airy(entry)
airy_exponent = np.log(np.pi * np.sqrt(entry) * (Ai**2 + Bi**2))
assert abs(airy_exponent - S_one) < 0.02


def dynamic_exponent(F, q_max=60.0):
    """-ln(interband probability) from the time-dependent two-band equation."""
    d = (gap / 2) / np.sqrt(hbar * velocity * e * F)

    def rhs(q, y):
        return np.array([-1j * (q * y[0] + d * y[1]),
                         -1j * (d * y[0] - q * y[1])])
    start = np.linalg.eigh(np.array([[-q_max, d], [d, q_max]]))[1][:, 0]
    upper = np.linalg.eigh(np.array([[q_max, d], [d, -q_max]]))[1][:, 1]
    run = solve_ivp(rhs, (-q_max, q_max), start.astype(complex),
                    method="DOP853", rtol=1e-11, atol=1e-13)
    assert run.success
    return -np.log(abs(np.vdot(upper, run.y[:, -1]))**2)


# Finite integration range limits the agreement to about 0.01
S_dynamic = dynamic_exponent(field)
S_dynamic_double = dynamic_exponent(2 * field)
assert abs(S_dynamic - S_two) < 0.03
assert abs(S_dynamic_double - formula_two(gap, mass, 2 * field)) < 0.03

# Parabolic decay from the nearer band edge
S_nearest = action(lambda t: kappa_nearest(t, gap, mass), gap, field)
assert abs(S_nearest / S_one - 1 / np.sqrt(2)) < 1e-7
assert abs(S_two / S_nearest - 3 * np.pi * np.sqrt(2) / 16) < 1e-7

# Apparent one-band mass or field that reproduces S_two
fit_mass = (3 * np.pi / 16)**2 * mass
fit_field = 16 / (3 * np.pi) * field
assert abs(action(lambda t: kappa_one(t, gap, fit_mass), gap, field)
           / S_two - 1) < 1e-7
assert abs(action(lambda t: kappa_one(t, gap, mass), gap, fit_field)
           / S_two - 1) < 1e-7

# Unequal masses, including both limiting cases
S_equal = action(lambda t: kappa_unequal(t, gap, mass, mass), gap, field)
S_infinite = action(lambda t: kappa_unequal(t, gap, mass, 1e6 * mass),
                    gap, field)
S_heavy = action(lambda t: kappa_unequal(t, gap, mass, heavy_mass), gap, field)
assert abs(S_equal / S_two - 1) < 1e-7
assert abs(S_infinite / S_one - 1) < 1e-4
assert S_two < S_heavy < S_one


# Symmetric abrupt junction: same peak field, total band bending Eg
def junction_profile(t):
    return np.sqrt(2 * min(t, 1 - t))


J_one = action(lambda t: kappa_one(t, gap, mass), gap, field, junction_profile)
J_two = action(lambda t: kappa_two(t, gap, mass), gap, field, junction_profile)
assert J_one > S_one and J_two > S_two

# Transverse energy hbar^2 k_perp^2/(2m), integrated over the wider barrier
thermal = k_B * 300
half_width = np.sqrt(0.25 + thermal / gap)
area = quad(lambda a: (half_width * np.cos(a))**2, -np.pi / 2, np.pi / 2)[0]
S_transverse = 2 * np.sqrt(2 * mass * gap) / hbar * gap / (e * field) * area
assert abs(S_transverse / (S_two * (1 + 4 * thermal / gap)) - 1) < 1e-9
transverse_scale = gap / (4 * S_two)

# Smaller gap from heating and from heavy doping
gap_hot = gap + gap_slope * 100
gap_doped = gap - doping_shrinkage
S_hot = action(lambda t: kappa_two(t, gap_hot, mass), gap_hot, field)
S_doped = action(lambda t: kappa_two(t, gap_doped, mass), gap_doped, field)
assert S_doped < S_hot < S_two

print("INPUTS (rough typical values)")
print(f"gap = {gap / e:.2f} eV")
print(f"band-edge mass = {mass / m_e:.2f} electron masses")
print(f"field = {field / 1e8:.2f} MV/cm")
print("UNIFORM FIELD")
print(f"tunnel path length = {gap / (e * field) * 1e9:.3f} nm")
print(f"peak kappa, one-band = {kappa_one(0, gap, mass) / 1e9:.3f} 1/nm")
print(f"peak kappa, two-band = {kappa_two(0.5, gap, mass) / 1e9:.3f} 1/nm")
print(f"S one-band = {S_one:.3f} (dimensionless)")
print(f"S two-band = {S_two:.3f} (dimensionless)")
print(f"ratio S two/one by quadrature = {S_two / S_one:.6f}")
print(f"3 pi/16 = {3 * np.pi / 16:.6f}")
print(f"reduction of exponent = {100 * (1 - S_two / S_one):.1f} %")
print(f"WKB factor one-band = {np.exp(-S_one):.3e}")
print(f"WKB factor two-band = {np.exp(-S_two):.3e}")
print(f"WKB factor ratio two/one = {np.exp(S_one - S_two):.3e}")
print("INDEPENDENT CHECKS")
print(f"edge mass from diagonalization = {edge_mass / m_e:.5f} electron masses")
print(f"one-band exponent from Airy solution = {airy_exponent:.3f}")
print(f"two-band exponent from dynamics = {S_dynamic:.3f}")
print(f"same at twice the field = {S_dynamic_double:.3f}")
print(f"formula at twice the field = {formula_two(gap, mass, 2 * field):.3f}")
print("OTHER ONE-BAND READINGS")
print(f"S nearest-edge parabolic = {S_nearest:.3f}")
print(f"ratio two-band/nearest-edge = {S_two / S_nearest:.4f}")
print(f"apparent one-band mass = {fit_mass / m_e:.4f} electron masses")
print(f"apparent one-band field = {fit_field / 1e8:.2f} MV/cm")
print("NEGLECTED EFFECTS")
print(f"heavy valence mass (rough) = {heavy_mass / m_e:.2f} electron masses")
print(f"S with heavy valence mass = {S_heavy:.3f}")
print(f"ratio heavy-valence/one-band = {S_heavy / S_one:.4f}")
print(f"S one-band, abrupt junction = {J_one:.3f}")
print(f"S two-band, abrupt junction = {J_two:.3f}")
print(f"ratio two/one, abrupt junction = {J_two / J_one:.4f}")
print(f"kT at 300 K = {thermal / e * 1e3:.2f} meV")
print(f"S two-band with transverse energy kT = {S_transverse:.3f}")
print(f"transverse energy adding 1 to S = {transverse_scale / e * 1e3:.1f} meV")
print(f"gap slope (rough) = {gap_slope / e * 1e3:.2f} meV/K")
print(f"gap at 400 K = {gap_hot / e:.3f} eV")
print(f"S two-band at 400 K = {S_hot:.3f}")
print(f"doping gap shrinkage (rough) = {doping_shrinkage / e:.2f} eV")
print(f"S two-band with doping shrinkage = {S_doped:.3f}")
print(f"long-junction breakdown (rough) = {breakdown_field / 1e8:.2f} MV/cm")
print(f"field/breakdown field = {field / breakdown_field:.2f}")
print("PASS")
```

It prints:

```
INPUTS (rough typical values)
gap = 3.40 eV
band-edge mass = 0.20 electron masses
field = 8.00 MV/cm
UNIFORM FIELD
tunnel path length = 4.250 nm
peak kappa, one-band = 4.225 1/nm
peak kappa, two-band = 2.112 1/nm
S one-band = 23.940 (dimensionless)
S two-band = 14.102 (dimensionless)
ratio S two/one by quadrature = 0.589049
3 pi/16 = 0.589049
reduction of exponent = 41.1 %
WKB factor one-band = 4.009e-11
WKB factor two-band = 7.511e-07
WKB factor ratio two/one = 1.873e+04
INDEPENDENT CHECKS
edge mass from diagonalization = 0.20002 electron masses
one-band exponent from Airy solution = 23.952
two-band exponent from dynamics = 14.091
same at twice the field = 7.051
formula at twice the field = 7.051
OTHER ONE-BAND READINGS
S nearest-edge parabolic = 16.928
ratio two-band/nearest-edge = 0.8330
apparent one-band mass = 0.0694 electron masses
apparent one-band field = 13.58 MV/cm
NEGLECTED EFFECTS
heavy valence mass (rough) = 1.50 electron masses
S with heavy valence mass = 20.085
ratio heavy-valence/one-band = 0.8390
S one-band, abrupt junction = 45.335
S two-band, abrupt junction = 21.886
ratio two/one, abrupt junction = 0.4828
kT at 300 K = 25.85 meV
S two-band with transverse energy kT = 14.531
transverse energy adding 1 to S = 60.3 meV
gap slope (rough) = -0.45 meV/K
gap at 400 K = 3.355 eV
S two-band at 400 K = 13.823
doping gap shrinkage (rough) = 0.15 eV
S two-band with doping shrinkage = 13.179
long-junction breakdown (rough) = 3.50 MV/cm
field/breakdown field = 2.29
PASS
```
